\section*{Why the core contribution to NMR shielding is nearly a Lamb constant, part 2}

Periodic calculations of magnetic shieldings add one fixed number per element for the core. How far does it depend on the compound? Gaussian atomic units are used, with electron charge $-1$, $\alpha=1/c$, $r_e=\alpha^2a_0$. The system is a closed shell with real orbitals and a local, current-independent Kohn--Sham potential $V$. A probe moment $\mathbf m$ at $\mathbf N$ feels a field $\mathbf B$, with $\mathbf A_B=\tfrac12\mathbf B\times\mathbf r_d$, $\mathbf r_d=\mathbf r-\mathbf d$ (gauge origin $\mathbf d$), $\mathbf r_N=\mathbf r-\mathbf N$, $\mathcal R(\mathbf d)=\mathbf r_d\times\nabla$ and $\mathbf O=\mathbf r_N\times\nabla/r_N^3$.

The shielding $\sigma_{ab}$ has a diamagnetic expectation value and a paramagnetic sum of $2\alpha^2O^a_{sn}\mathcal R^b_{sn}/(\varepsilon_s-\varepsilon_n)$ over transitions from an occupied set $S$ into states $T$. The full split takes $T=\bar S$, all states outside $S$; the empty-only split ("naive" in the output) takes only empty states. Totals agree, because core--valence terms $c\to v$ and $v\to c$ cancel. Each full term is gauge invariant:
\begin{equation}
\sigma^S_{ab}=\frac{\partial^2}{\partial m_a\partial B_b}\,2\sum_{s\in S}\varepsilon_s(\mathbf B,\mathbf m)\quad\text{at fixed }V.
\label{eig}
\end{equation}
Moving the origin from $\mathbf R$ to $\mathbf d$, with $\mathbf a=\mathbf R-\mathbf d$ and $M_b=(\mathbf a\times\mathbf r)_b$, gives
\begin{equation}
\Delta\sigma^{\rm para}_{ab}[S;T]=-2\alpha^2\sum_{s\in S}\sum_{n\in T}O^a_{sn}(M_b)_{sn}.
\label{shift}
\end{equation}
The empty-only core term drifts by ($v$: other occupied states)
\begin{equation}
X_{ab}=+2\alpha^2\sum_{c,v}O^a_{cv}\,(\mathbf a\times\mathbf r_{cv})_b ,
\label{X}
\end{equation}

For a closed-shell core $C$ spherical about its nucleus $\mathbf R$, with density $n_c$ and $\mathbf s=\mathbf r-\mathbf R$, the Lamb term is
\begin{equation}
\sigma^C_{ab}(\mathbf R)=\delta_{ab}\,\frac{\alpha^2}{3}\int\frac{n_c}{s}\,d^3s=\delta_{ab}\,\frac{r_e}{3}\sum\langle 1/r\rangle .
\label{lamb}
\end{equation}
For a probe outside the core, $\mathbf r_N=\mathbf s+\mathbf D$,
\begin{equation}
\sigma^C_{ab}(\mathbf N)=-\frac{\alpha^2}{6}\sum\langle r^2\rangle\,\frac{\delta_{ab}-3\hat D_a\hat D_b}{D^3},
\label{dip}
\end{equation}

For a distorted core, $H=H_0+\delta V$ with $H_0$ spherical about $\mathbf R$; $L_u$ is the angular momentum about $\mathbf R$ along a unit vector $\mathbf u$, $\mu$ its projection. With probe and origin at $\mathbf R$, the paramagnetic core tensor is of order $\delta V^2$. At first order the Lamb term responds only to the $l=0$ part of $\delta V$, the diamagnetic anisotropy only to $l=2$. The output's "dV" lines test these orders on Al$^+$ by adding a potential and doubling it; the anisotropy printed for $3z^2-r^2$ is not converged in the basis.

\section*{The crystal}

\noindent Q: In a periodic solid $\mathbf r-\mathbf d$ is unbounded and all equivalent cores are degenerate. What survives?

\noindent A: Assume that core orbitals on different sites have negligible overlap, so that local operators have negligible elements between them. The core bands are then flat, their Wannier functions are the atomic core orbitals, and $P_C=\sum_RP_R$. Treat all cores as one set $C$ and apply \eqref{shift} to the orbitals of one site. Extending the sum to all $n$ adds $\sum O_{cc'}M_{cc'}$ with $c'$ on the same site, zero by symmetry, or on another, zero by assumption. Each site may therefore take its own nucleus as origin, where $\mathbf s$ is bounded by the core radius. The own core gives \eqref{lamb}. The others give tensors \eqref{dip}, whose sum over any finite crystal is traceless. Its terms fall as $D^{-3}$ while the number of sites at distance $D$ grows as $D^2\,dD$, so the sum converges only conditionally, and its value depends on the sample shape.

The valence current at $\mathbf r'$ is computed with $\mathbf d=\mathbf r'$, the continuous set of gauge transformations: the diamagnetic current $-\alpha n\mathbf A_B(\mathbf r')$ vanishes, and the position enters as the difference $\mathbf r-\mathbf r'$. The partner of the Lamb term is the full valence current, which contains $v\to c$. For a spherical core $\mathcal R_{cv}(\mathbf R)=0$, so
\begin{equation}
\mathcal R_{cv}(\mathbf r')=(\mathbf R-\mathbf r')\times\nabla_{cv}=-(\varepsilon_c-\varepsilon_v)\,(\mathbf R-\mathbf r')\times\mathbf r_{cv},
\end{equation}
which need not vanish for $\mathbf r'\neq\mathbf R$. An empty-only valence current with $\mathbf d=\mathbf r'$ omits this term. There is an equivalent that avoids it. The full valence current does not depend on $\mathbf d$, so for $\mathbf r'$ inside core $R$ choose $\mathbf d=\mathbf R$. Transitions to that core vanish, and transitions to other cores carry no current at $\mathbf r'$ because their orbitals are negligible there. For a spherical core, then, the full valence current inside core $R$ equals the empty-only one gauged at $\mathbf R$. For a distorted core the two differ by the $v\to c$ term at origin $\mathbf R$, whose matrix elements $\mathcal R_{cv}(\mathbf R)$ are of first order in $\delta V$, as derived below. These periodic statements are derived, and the numbers below test the set-wise identities on finite systems.

\section*{Numbers}

\noindent Q: How large are these terms for real atoms?

\noindent A: I take Al$^{3+}$, Al$^+$, AlF at 1.65 \AA\ and HF at 0.92 \AA, in the local density approximation (VWN correlation) with density fitting and an uncontracted even-tempered basis, $spdf$ on Al and F and $spd$ on H. This level omits relativity, vibration, current dependence and correlation beyond LDA, so the totals are not predictions of measured shieldings. Fluorine has a $1s$ core and aluminium a $1s2s2p$ core. Apart from the basis shifts quoted as caveats, all values are in the numerical output that follows or are obtained from it by the arithmetic shown. The digits belong to this basis. A denser basis with tighter $s$ and $f$ functions raises the Lamb terms by 0.02 ppm (Al) and 0.01 ppm (F), changes the gauge drift of the empty-only Al core and the pair terms at origin F by about 0.06 ppm, moves the molecular totals by 0.2 to 0.8 ppm, and moves the total changes Al$^+\to$ AlF and HF $\to$ AlF by 0.2 and 0.3 ppm. The core differences between compounds move by less than 0.003 ppm.

In Al$^+$ radial quadrature gives $\sum\langle1/r\rangle=81.1686$ \AA$^{-1}$, and $9.39313\times81.1686=762.43$ ppm, made of 444.94 ($1s$), 82.42 ($2s$) and 235.07 ppm ($2p$). Diagonalizing in a finite field and using \eqref{eig} gives the same tensor, tested to 0.002 ppm. With $\sum\langle r^2\rangle=1.0593$ \AA$^2$ and $\mathbf D$ along $z$, \eqref{dip} gives $\sigma_{zz}=(r_e/3)\sum\langle r^2\rangle/D^3=9.39313\times1.0593/1.65^3=2.215$ ppm and $\sigma_{xx}=-\sigma_{zz}/2=-1.1075$ ppm. The finite-field values are 2.2149 and $-1.1069$ ppm, with an isotropic remainder of 0.0004 ppm. With the origin moved to the probe the diamagnetic $xx$ term becomes 84.28 ppm and the paramagnetic term brings the sum back to $-1.10$ ppm. The core is purely diamagnetic in the gauge of its nucleus and not in this one.

In AlF, with the bond along $z$ and the probe on Al, move the origin from Al to F and follow $xx$. The full terms go from 761.37 to 761.39 ppm (Al core), stay at $-0.02$ ppm (F core) and go from $-361.87$ to $-362.10$ ppm (valence). The valence drift of $-0.23$ ppm would vanish in a complete basis, where the commutator relation and closure hold. With the origin on F the three finite-field terms add to 399.265 ppm, as does the empty-only total, tested to 0.02 ppm. The empty-only Al core goes from 763.28 to 858.86 ppm, a drift of 95.59 ppm against 95.58 ppm from \eqref{X}. The empty-only valence drifts by $-459.57+366.06=-93.51$ ppm, which is not $-X$, because the F core also drifts, by $-0.03-2.26=-2.29$ ppm; the probe is not at its nucleus. The three drifts add to $-0.21$ ppm, the basis error again. With the probe on F, the empty-only $1s$ term moves by $-0.149$ ppm when the origin goes to Al, as expected of a nearly spherical $s$ core. Back at the probe on Al, the $xx$ pair terms between the Al core and the valence set, with the origin on F, are $-97.477$ ppm ($c\to v$) and $+97.477$ ppm ($v\to c$).

\noindent Q: With the origin on Al the $v\to c$ term is still 1.903 ppm, larger than the whole paramagnetic core term. Is that a contradiction?

\noindent A: No. From $[H,\mathcal R]=[\delta V,\mathcal R]=-\mathbf s\times\nabla\delta V$ one gets $(\varepsilon_c-\varepsilon_v)\mathcal R_{cv}=-\langle c|\mathbf s\times\nabla\delta V|v\rangle$, a torque of first order in $\delta V$, and, since $\mathbf O$ conserves $l$ about the nucleus, $O_{cv}$ is of zeroth order for a $p$ core when $v$ has $p$ character about $\mathbf R$. The term between one core and one valence orbital can therefore be of first order. In the sum over complete shells about $\mathbf R$ the first order cancels, but the valence orbitals of AlF do not form complete shells about Al, so their sum need not be small. The second-order result concerns the sum over all states outside the core. That sum is $-0.376$ ppm isotropic. Since $L_z$ commutes with the Hamiltonian of a linear molecule, $zz$ has no paramagnetic part and $xx$ is $1.5\times(-0.3763)=-0.564$ ppm. The diamagnetic $xx$ is $761.962-0.0715/3=761.938$ ppm, and the two give the printed 761.37 ppm. The anisotropy 0.0715 ppm is sensitive to the basis and becomes about 0.11 ppm in the denser basis, which has tight $f$ functions on Al. The Al core seen from F gives $xx=-1.204$, $zz=2.240$ and an isotropic $-0.056$ ppm, departing from the Al$^+$ dipole values by 9\% and 1\%. At a remote probe $\mathbf O$ does not conserve $\mu$, so the second-order proof does not apply; that the departure is a first-order distortion is a conjecture.

\noindent Q: So how much error does a fixed core number cause, and when should I distrust it?

\noindent A: From HF to AlF the F $1s$ term stays at 304.24 ppm, changing by about $-0.001$ ppm, while the total falls by 271.0 ppm. From Al$^+$ to AlF the core orbital energies move almost together, from $-1509.4$ to $-1500.4$ eV ($1s$), $-115.4$ to $-106.7$ eV ($2s$) and $-78.2$ to $-69.4$ eV ($2p$). A shift of about 9 eV common to all shells is what a nearly constant $\delta V$ produces. The core shielding of the full split changes by $(761.962-762.428)-0.376=-0.842$ ppm, which is 0.1\% of the Lamb value and 0.3\% of the total change of $-252.6$ ppm. This is the error of a fixed number added to the full valence term. An empty-only valence term gauged at Al also lacks the $v\to c$ pair terms into both cores. Their $xx$ element is $-361.87+366.06=4.19$ ppm, of which 1.903 ppm belongs to the Al core and the rest to the F $1s$ core. Their $zz$ element is zero, so the isotropic value is $\tfrac23\times4.19=2.79$ ppm. The least favourable case here is Al$^{3+}\to$ Al$^+$, where both ions are spherical, the paramagnetic term is absent and $\delta V$ is purely $l=0$. The core changes by $-1.91$ ppm, 0.25\% of the Lamb value but 10\% of the total change of 18.3 ppm. The reading that the added $3s$ pair screens the nucleus and lets the core expand fits the sign and is a conjecture.

The proof fails where its assumptions do. Shallow shells with small excitation energies or with overlap between sites belong in the valence set. With nonlocal exchange, as in Hartree--Fock or hybrid functionals, $[H_0,\mathbf r]\neq-\nabla$ and the exchange operator responds to the field, so \eqref{eig} and \eqref{shift} do not hold as written. The same loss of an unresponsive potential occurs with a current-dependent functional, and spin--orbit coupling removes the commutation of $L_u$ with $H_0$ on which the spherical and second-order results rest.

\section*{Values computed for the example and the checks}
\begin{verbatim}
r_e/3 = 9.39313 ppm*angstrom ; alpha^2/3 = 17.75045 ppm
bond lengths: AlF 1.65 angstrom, HF 0.92 angstrom
Al+ Coulomb rounding noise: factorized 3.3e-12 eV, explicit inverse 2.1e-08 eV
Al+ core: sum<1/r> = 81.1686 1/angstrom, sum<r^2> = 1.0593 angstrom^2
Al+ core: Lamb 762.428 ppm, finite field iso 762.428 ppm
  Al+ 1s: energy -1509.38 eV, Lamb 444.937 ppm
  Al+ 2s: energy -115.44 eV, Lamb 82.423 ppm
  Al+ 2p: energy -78.15 eV, Lamb 235.068 ppm
Al+ core at 1.65 angstrom: xx -1.1069, zz 2.2149, iso 0.0004 ppm
  dipole law: xx -1.1075, zz 2.2150 ppm
  gauge at probe: dia xx 84.28, dia+para xx -1.10 ppm
dV = 0.4 eV/angstrom^2 * (r^2): dLamb 1.225e-01, dia zz-xx -5.912e-12, para xx 7.875e-13 ppm
  powers of dV: 0.996, zero, zero
dV = 0.2 eV/angstrom^1 * (z): dLamb -4.901e-05, dia zz-xx 3.296e-06, para xx 2.744e-05 ppm
  powers of dV: 2.000, 2.000, 2.000
dV = 0.4 eV/angstrom^2 * (3z^2-r^2): dLamb -2.672e-04, dia zz-xx 5.338e-03, para xx -2.331e-03 ppm
  powers of dV: 1.996, 1.002, 1.992
AlF Coulomb rounding noise: factorized 6.7e-12 eV, explicit inverse 9.4e-08 eV
AlF occupied energies (eV): -1500.4 -654.6 -106.7 -69.4 -69.4 -69.3 -28.2 -11.1 -9.8 -9.8 -6.3
probe Al, gauge F, xx: core->valence -97.477, valence->core 97.477 ppm
probe Al, gauge Al, xx: valence->core 1.903 ppm
probe Al, gauge F, xx: finite-field sets 399.265, empty-only total 399.265 ppm
probe Al, Al core xx, gauge Al / F: full 761.37 / 761.39, naive 763.28 / 858.86 ppm
probe Al, F core xx, gauge Al / F: full -0.02 / -0.02, naive 2.26 / -0.03 ppm
probe Al, valence xx, gauge Al / F: full -361.87 / -362.10, naive -366.06 / -459.57 ppm
Al core drift xx: naive 95.59, X formula 95.58, full 0.01 ppm
valence drift xx, full: -0.23 ppm
probe F, F 1s naive drift xx (gauge F -> Al): -0.149 ppm
probe F, Al core in AlF: xx -1.204, zz 2.240, iso -0.056 ppm
Al in Al3+: sum<1/r> 81.3718 1/angstrom, Lamb 764.336 ppm
  core para iso 0.0000, core dia zz-xx 0.0000, total iso 764.34 ppm
Al in Al+: sum<1/r> 81.1686 1/angstrom, Lamb 762.428 ppm
  core para iso 0.0000, core dia zz-xx 0.0000, total iso 782.64 ppm
Al in AlF: sum<1/r> 81.1190 1/angstrom, Lamb 761.962 ppm
  core para iso -0.3763, core dia zz-xx 0.0715, total iso 530.07 ppm
F in HF: sum<1/r> 32.3897 1/angstrom, Lamb 304.240 ppm
  core para iso -0.0001, core dia zz-xx -0.0201, total iso 413.02 ppm
F in AlF: sum<1/r> 32.3895 1/angstrom, Lamb 304.239 ppm
  core para iso -0.0000, core dia zz-xx -0.0016, total iso 141.99 ppm
Al in Al3+ -> Al in Al+: core change -1.908 ppm, total change 18.31 ppm
Al in Al+ -> Al in AlF: core change -0.842 ppm, total change -252.57 ppm
F in HF -> F in AlF: core change -0.001 ppm, total change -271.03 ppm
\end{verbatim}
